# How a round pad's capacitance responds to a change of geometry

## Question

A round planar cell capacitor consists of a metal pad of radius $a=$ 200 nm, parallel to a ground plane at distance $t=$ 30 nm. A model oxide with an assumed relative permittivity of 3.9 fills all the space above the plane. The pad has zero thickness, and the plane extends without limit. The capacitance $C$ is the pad's charge divided by its voltage against the plane.

One condition is changed at a time, starting from this pad each time. Does $C$ rise or fall, and by what factor?

- **A.** The oxide thickness $t$ is halved.
- **B.** The radius $a$ is doubled.
- **C.** The whole structure is shrunk, with $a$ and $t$ both halved.
- **D.** The pad is made smaller at constant area-to-thickness ratio: $t$ is halved and $a$ is divided by $\sqrt2$.
- **E.** The oxide is kept only in the cylinder directly beneath the pad, and vacuum replaces it everywhere else.

Decide on the signs before reading on. Change D is the one to think about longest, because the parallel-plate formula predicts no change at all.

## The result to reason with

Start from two equal, coaxial, thin discs at distance $d\ll a$ in a uniform dielectric of permittivity $\varepsilon$. Kirchhoff's formula gives their mutual capacitance as

$$C_2=\varepsilon\left[\frac{\pi a^2}{d}+a\left(\ln\frac{16\pi a}{d}-1\right)\right]+\dots$$

The omitted terms, divided by $\varepsilon a$, vanish as $d/a\to0$.

With potentials $+V$ and $-V$ on the discs, the plane midway between them is at zero potential. A grounded conductor can therefore be put there without altering the field above it. The upper disc is then a pad at height $t=d/2$. It carries the same charge $Q$ as before, but its voltage against the plane is $V$, half the voltage between the two discs. Hence $C=2C_2$ with $d=2t$:

$$C=\frac{\pi\varepsilon a^2}{t}\left[1+\frac{2t}{\pi a}\left(\ln\frac{8\pi a}{t}-1\right)\right]+\dots$$

For the questions above, a second form is handier. Put $u=a/t$ and $L=\ln(8\pi u)$. Then

$$C=\varepsilon a\,g(u),\qquad g(u)=\pi u+2(L-1),$$

where the omitted terms have been dropped. The first term of $g$ gives the **plate part** $C_0=\pi\varepsilon a^2/t$. The second gives the **edge part** $2\varepsilon a(L-1)$. Relative to the plate part, the edge part falls as $(t/a)\ln(a/t)$ when $t/a\to0$.

For the starting pad, in attofarad (aF):

| Quantity | Value |
|---|---|
| $u=a/t$ | 6.67 |
| Plate part | 145 aF |
| Edge part | 56.9 aF |
| Sum $C$ | 202 aF |
| Edge part as a share of $C$ | 28.2 % |

## First by reasoning

**A. Thinner oxide: up, but less than doubled.** The plate part goes as $1/t$ and doubles. The edge part contains $t$ in the logarithm alone, so it gains the fixed amount $2\varepsilon a\ln2$. This is less than the edge part itself, since $L-1>\ln2$ here. One part doubles, the other grows by less than that, and so the sum less than doubles.

**B. Wider pad: up, more than doubled but less than quadrupled.** The plate part follows the area and quadruples. The edge part follows the radius, with a logarithm that increases slightly. Its factor is $2[1+\ln2/(L-1)]$, which lies between two and four for the same reason as in A.

**C. Uniform shrink: down, to exactly half.** The ratio $u$ stays the same, so $g(u)$ does too, and $C=\varepsilon a\,g(u)$ follows $a$. This answer doesn't need $t\ll a$. In a uniform dielectric $C/\varepsilon$ has the dimension of a length, and the two lengths $a$ and $t$ fix it. It must therefore be $a$ times some function of $a/t$.

**D. Smaller pad at constant $a^2/t$: down.** The plate part doesn't change, so the edge part decides. Two effects compete in it. The prefactor $a$ falls by $\sqrt2$, while $u$ rises by $\sqrt2$ and adds $\tfrac12\ln2$ to the logarithm. The edge part falls if

$$\frac{L-1+\tfrac12\ln2}{\sqrt2}<L-1,\qquad\text{that is, if}\qquad L-1>\frac{\ln2}{2(\sqrt2-1)}.$$

The right-hand side is 0.837, and the starting pad has $L-1=$ 4.12. The prefactor wins.

**E. Oxide removed outside the cylinder: down, but not below the plate part.** The dielectric is no longer uniform, so the formula for $C$ can't be applied to the changed structure. Two energy theorems of electrostatics still fix the sign and limit the size.

1. *Dirichlet's principle.* With the pad at voltage $V$, $CV^2$ is the minimum of $\int\varepsilon|\nabla\phi|^2\,dv$ over potentials that take the prescribed values on the conductors and vanish at infinity. Use the old potential as a trial in the new structure. Permittivity has been lowered in regions where the old field is nonzero, so the integral is smaller than before. The new minimum can't exceed it, and $C$ falls.
2. *Thomson's principle.* For a charge $Q$ on the pad, $\tfrac12Q^2/C$ is the minimum of $\int D^2/(2\varepsilon)\,dv$ over divergence-free fields $D$ that carry the flux $Q$ from the pad. Take a uniform $D=Q/(\pi a^2)$ in the cylinder and zero outside. Its energy is $Q^2t/(2\pi\varepsilon a^2)=\tfrac12Q^2/C_0$. Hence $C\ge C_0$.

The loss in E is therefore at most what the uniform structure had above its plate part.

## Then by calculation

Changes A to D need $g$ at the new $u$, multiplied by the new $a$. For A, the plate part adds 145 aF and the edge part adds 9.57 aF, which brings $C$ to 356 aF.

B needs no new evaluation of $g$. Doubling $a$ and halving $t$ both double the ratio $u$, and the radius in B is twice that in A. The factor in B is thus twice the factor in A.

To see what the omitted terms do to these predictions, the same factors are computed without the premise $t\ll a$. For two oppositely charged coaxial discs at distance $2t$, Love's integral equation reads, with $\kappa=2t/a$,

$$f(x)-\frac{\kappa}{\pi}\int_0^1\left[\frac{1}{\kappa^2+(x-y)^2}+\frac{1}{\kappa^2+(x+y)^2}\right]f(y)\,dy=1,$$

and the pad over the plane has

$$C=8\varepsilon a\int_0^1 f(x)\,dx.$$

As $t\to\infty$ the integral term vanishes, $f=1$, and $C=8\varepsilon a$, the capacitance of an isolated disc. For finite $t$, the interval is divided into equal parts, 60 of them for the starting pad and the changes A to D, and the integral is replaced by a sum over their midpoints. This turns the equation into a linear system. For the starting pad, 30 parts give a $C$ that differs by 0.02 %.

The table lists the new capacitance divided by the old one:

| Change | Plate part alone | Formula with edge part | Integral equation |
|---|---|---|---|
| A: thinner oxide | 2 | 1.77 | 1.72 |
| B: wider pad | 4 | 3.53 | 3.44 |
| C: uniform shrink | 0.5 | 0.5 | 0.5 |
| D: smaller pad, thinner oxide | 1 | 0.934 | 0.920 |

The signs found by reasoning hold in both of the last two columns. In A, B and D the plate part alone gives too large a factor, because each of these changes raises $a/t$ and so reduces the share of the edge.

For E, the integral equation supplies the capacitance of the starting pad in uniform oxide, 210 aF. After the change, $C$ lies between 145 aF and this value. The loss is at most 31.1 %.

### What the omitted terms contribute

For the starting pad, the formula lies 3.99 % below the integral equation. The difference belongs to the edge, since the plate part is the same in both. In units of $\varepsilon a$, the edge part is $2(L-1)$ in the formula and $C/(\varepsilon a)-\pi u$ in the integral equation. For $a/t=$ 40, the interval is divided into 180 parts; with 120 parts, the edge part differs by 0.07 %. A comparison of the two forms shows how the relative difference shrinks for a relatively wider pad:

| $a/t$ | Edge part, formula | Edge part, integral equation |
|---|---|---|
| 6.67 | 8.24 | 9.45 |
| 40 | 11.8 | 12.2 |

## Small changes: one exponent is enough

For a small change, differentiate $C=\varepsilon a\,g(a/t)$. Since $u\,g'(u)=\pi u+2$, define

$$n=\frac{u\,g'(u)}{g(u)}=\frac{\pi u+2}{\pi u+2(L-1)}.$$

To first order in the changes,

$$\frac{\delta C}{C}=(1+n)\frac{\delta a}{a}-n\frac{\delta t}{t}.$$

The plate part alone would give $n=1$. With the edge part, $n<1$ whenever $L-1>1$. The starting pad has $n=$ 0.786, so for a given small relative change of either length, the relative change of its capacitance is smaller than the parallel-plate formula says.

**Worked case.** The oxide comes out 1 nm too thick. The sign is negative. The first-order rule predicts a loss of 2.62 %, and inserting the new thickness in the formula gives 2.54 %.

**The compensating radius.** Setting $\delta C=0$ gives

$$\delta a=a\,\frac{n}{1+n}\,\frac{\delta t}{t}.$$

The pad's radius must grow by 2.93 nm to restore the capacitance to first order. The parallel-plate formula, with $n=1$, would ask for 3.33 nm and so overcorrect.

## Summary of the method

1. Split $C$ into a part that follows $a^2/t$ and a part that follows $a$ times a logarithm.
2. Ask what the change does to each part. If the plate part is unchanged, as in D, the edge part sets the sign.
3. If $a/t$ is unchanged in a uniform dielectric, use scaling: $C$ follows the size.
4. If the dielectric is no longer uniform, leave the formula and use the energy bounds.